# Critical Thickness for a Second Compound at a Reacting Metal Interface: test program

```python
"""
Critical thickness of a first compound layer before a second can grow
while metal A remains.
Order of layers: metal A | compound 1 | compound 2 | B.
Result under test: x1_crit = (a2/a1)*P1/K2 - P1/K1, and for a second layer
of thickness x2 the threshold is x1_crit + (a2*P1/(a1*P2))*x2.
a_i: A atoms per B atom; omega_i: volume per B atom (nm^3);
P_i = D_i*DeltaC_i (1/(nm s)); K_i = kappa_i*DeltaC_i (1/(nm^2 s));
J_i: flux of A in the frame without net B flux (1/(nm^2 s)).
Example: Ni | Ni2Si | NiSi | Si with rough or round parameters;
other nickel silicides are left out.
"""
import numpy as np
from scipy.constants import k as k_boltzmann, e as charge
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, linprog
from scipy.special import erf

# ---------- inputs ----------
a1, a2 = 2.0, 1.0
omega1, omega2, omega_metal = 0.033, 0.024, 0.011   # nm^3, rough
g1, g2 = -1.5, -0.9              # eV per Si atom, rough
temperature = 573.0             # K
par1, par2 = 20.0, 10.0         # x^2/t, nm^2/s, rough scale
speed1, speed2 = 5.0, 0.02      # barrier-limited speeds, nm/s, chosen
film = 10.0                     # Ni thickness, nm
kT = k_boltzmann * temperature / charge

P1 = a1 * par1 / (2 * omega1)
P2 = a2 * par2 / (2 * omega2)
K1 = a1 * speed1 / omega1
K2 = a2 * speed2 / omega2
len1, len2 = P1 / K1, P2 / K2
ratio = a2 / a1
x_crit = ratio * P1 / K2 - P1 / K1
slope = ratio * P1 / P2


def growth_rates(j1, j2, b1=a1, b2=a2):
    """Rates of B atoms per area in compounds 1 and 2, local balances."""
    first = (j1 - j2) / (b1 - b2)
    return first, j2 / b2 - first


# ---------- test: local balances against global conservation ----------
for b1, b2, j1, j2 in [(2, 1, 3.0, 1.1), (3, 1.2, 0.7, 0.6), (2, 1, 0.0, 0.8)]:
    total = np.linalg.solve([[b1, b2], [1, 1]], [j1, j2 / b2])
    assert np.allclose(total, growth_rates(j1, j2, b1, b2), rtol=1e-12)

# ---------- test: chemical potentials from free-energy minimization ----------
mu_12 = (g1 - g2) / (a1 - a2)
mu_2B = g2 / a2
mu_1B = g1 / a1


def lowest_energy(amount_a, allow_second=True):
    """Minimum energy of amount_a A atoms and one B atom (eV)."""
    upper = None if allow_second else 0
    answer = linprog([0, 0, g1, g2],
                     A_eq=[[1, 0, a1, a2], [0, 1, 1, 1]], b_eq=[amount_a, 1],
                     bounds=[(0, None), (0, None), (0, None), (0, upper)])
    assert answer.success
    return answer.fun


def potential(amount_a, allow_second=True):
    step = 0.01
    return (lowest_energy(amount_a + step, allow_second)
            - lowest_energy(amount_a - step, allow_second)) / (2 * step)


assert abs(potential(2.5)) < 1e-7
assert abs(potential(1.5) - mu_12) < 1e-7
assert abs(potential(0.5) - mu_2B) < 1e-7
assert abs(potential(0.5, False) - mu_1B) < 1e-7
assert mu_2B < mu_1B < mu_12 < 0

# ---------- moving-boundary diffusion in both layers ----------
# Coordinate: B atoms per area. u = excess A per B above the lower limit.
cells = 12
width1, width2 = 0.001 * a1, 0.001 * a2
diff1, diff2 = P1 / (omega1 * width1), P2 / (omega2 * width2)
share = 0.3                     # part of each barrier on the left side
left1, right1 = share * width1 / K1, (1 - share) * width1 / K1
left2, right2 = share * width2 / K2, (1 - share) * width2 / K2


def boundary_data(state, metal):
    """Fluxes and surface compositions from the local profiles."""
    u1, u2 = state[:cells], state[cells:2 * cells]
    half1 = state[-2] / cells / 2 / diff1
    half2 = state[-1] / cells / 2 / diff2
    j_in = (width1 - u1[0]) / (half1 + left1) if metal else 0.0
    j1 = u1[-1] / (half1 + right1)
    j2 = (width2 - u2[0]) / (half2 + left2)
    j_out = u2[-1] / (half2 + right2)
    edge1, edge2 = j1 * right1, width2 - j2 * left2
    edge3 = j_out * right2
    v12 = (j1 - j2) / (a1 + edge1 - a2 - edge2)
    v2b = j_out / (a2 + edge3)
    return j_in, j1, j2, j_out, edge1, edge2, edge3, v12, v2b


def profile_rate(u, size, diffusivity, flow_left, flow_right, v_left, v_right):
    """Finite-volume rate of u on a uniformly stretching grid."""
    cell = size / cells
    velocity = np.linspace(v_left, v_right, cells + 1)[1:-1]
    inner = -diffusivity * np.diff(u) / cell - velocity * (u[1:] + u[:-1]) / 2
    flow = np.concatenate(([flow_left], inner, [flow_right]))
    return -np.diff(flow) / cell - u * (v_right - v_left) / size


def state_rate(time, state, metal):
    j_in, j1, j2, j_out, e1, e2, e3, v12, v2b = boundary_data(state, metal)
    rate1 = profile_rate(state[:cells], state[-2], diff1,
                         j_in, j1 - v12 * e1, 0.0, v12)
    rate2 = profile_rate(state[cells:2 * cells], state[-1], diff2,
                         j2 - v12 * e2, j_out - v2b * e3, v12, v2b)
    return np.concatenate((rate1, rate2, [v12, v2b - v12]))


def turning(time, state, metal):
    data = boundary_data(state, metal)
    return data[-1] - 2 * data[-2] + data[-2]


turning.direction = 1


def simulate(x1, x2, duration, metal):
    fall = 1 - (np.arange(cells) + 0.5) / cells
    start = np.concatenate((width1 * fall, width2 * fall,
                            [x1 / omega1, x2 / omega2]))
    answer = solve_ivp(state_rate, (0, duration), start, method="BDF",
                       args=(metal,), events=turning, rtol=1e-7, atol=1e-10)
    assert answer.success
    return answer


# ---------- test: turning point of a shrinking second layer ----------
seed_start = 10.0
x1_start = 0.9 * x_crit
run = simulate(x1_start, seed_start, 6000.0, True)
assert len(run.t_events[0]) >= 1 and run.t_events[0][-1] > 100
turn_state = run.y_events[0][-1]
turn_x1, turn_x2 = turn_state[-2] * omega1, turn_state[-1] * omega2
turn_formula = x_crit + slope * turn_x2
end_x2 = run.y[-1, -1] * omega2
assert abs(turn_x1 / turn_formula - 1) < 5e-3   # finite composition width
assert turn_x2 < seed_start and end_x2 > turn_x2
turn_flux = boundary_data(turn_state, True)
assert abs(turn_flux[1] * (turn_x1 + len1) / P1 - 1) < 5e-3
assert abs(turn_flux[2] * (turn_x2 + len2) / P2 - 1) < 5e-3

# ---------- test: second layer after the metal is used up ----------
gain = a1 / (a1 - a2)


def conversion_time(x2):
    return (x2 + x2**2 / (2 * len2)) / (gain * speed2)


x1_film = film * omega1 / (a1 * omega_metal)
late = simulate(x1_film, 1.0, 300.0, False)
late_x2 = late.y[-1, -1] * omega2
late_formula = brentq(lambda x: conversion_time(x) - conversion_time(1.0)
                      - 300.0, 1.0, 100.0)
assert abs(late_x2 / late_formula - 1) < 5e-3   # finite composition width


# ---------- test: growth time of layer 1 alone ----------
def first_time(x1):
    return (x1**2 / 2 + len1 * x1) * a1 / (omega1 * P1)


direct_time = quad(lambda x: a1 / (omega1 * P1 / (x + len1)), 0, x_crit)[0]
assert abs(direct_time / first_time(x_crit) - 1) < 1e-9

# ---------- composition storage: exact moving-boundary solution ----------
storage = 0.01                  # DeltaC1 / C1, chosen
root = brentq(lambda z: np.sqrt(np.pi) * z * np.exp(z * z) * erf(z) - storage,
              1e-8, 1.0)
storage_change = 4 * root**2 / (2 * storage) - 1
assert abs(storage_change) < storage

# ---------- cross resistance at the 1|2 interface, linear response ----------
force1, force2 = -mu_12, mu_12 - mu_2B
cross_limit = np.sqrt(force1 * force2 / (K1 * K2))


def second_rate(x1, cross):
    matrix = [[force1 * (x1 / P1 + 1 / K1), cross], [cross, force2 / K2]]
    j1, j2 = np.linalg.solve(matrix, [force1, force2])
    return growth_rates(j1, j2)[1]


def crossing(cross):
    return brentq(second_rate, 20.0, 3000.0, args=(cross,))


assert abs(crossing(0.0) / x_crit - 1) < 1e-9
cross_low, cross_high = sorted([crossing(-cross_limit), crossing(cross_limit)])

# ---------- driving range of layer 1: neighbour B or neighbour compound 2 ----
interstitial = np.expm1(mu_1B / kT) / np.expm1(mu_12 / kT)
vacancy = np.expm1(-mu_1B / kT) / np.expm1(-mu_12 / kT)
x_vacancy = ratio * P1 / vacancy / K2 - len1

# ---------- finite nucleus and temperature ----------
surface = 0.5                   # J/m^2, chosen
drive = (ratio * g1 - g2) * charge / (omega2 * 1e-27)     # J/m^3
nucleus = 2 * surface / drive * 1e9                       # nm
barrier_gap = 0.2               # eV, K2 activation minus P1 activation
hot = temperature + 50
heat_factor = np.exp(barrier_gap * charge / k_boltzmann
                     * (1 / hot - 1 / temperature))
x_hot = (x_crit + len1) * heat_factor - len1   # len1 held fixed
shrink = -omega2 * growth_rates(P1 / (x1_film + len1), K2)[1]
x2_final = film / omega_metal * omega2 / a2


def show(label, value, unit, digits=4):
    print(f"{label}: {value:.{digits}g} {unit}")


show("Temperature", temperature, "K")
show("Volume per Si, Ni2Si", omega1, "nm^3")
show("Volume per Si, NiSi", omega2, "nm^3")
show("Volume per Ni, metal", omega_metal, "nm^3")
show("Formation energy per Si, Ni2Si", g1, "eV")
show("Formation energy per Si, NiSi", g2, "eV")
show("Parabolic constant x^2/t, Ni2Si", par1, "nm^2/s")
show("Parabolic constant x^2/t, NiSi", par2, "nm^2/s")
show("Barrier-limited speed, Ni2Si", speed1, "nm/s")
show("Barrier-limited speed, NiSi", speed2, "nm/s")
show("mu_Ni at Ni2Si|NiSi", mu_12, "eV")
show("mu_Ni at Ni2Si|Si (metastable)", mu_1B, "eV")
show("mu_Ni at NiSi|Si", mu_2B, "eV")
show("P1", P1, "1/(nm s)")
show("P2", P2, "1/(nm s)")
show("K1", K1, "1/(nm^2 s)")
show("K2", K2, "1/(nm^2 s)")
show("Crossover length l1", len1, "nm")
show("Crossover length l2", len2, "nm")
show("Critical Ni2Si thickness x1*", x_crit, "nm")
show("Ni film that yields x1*", x_crit * a1 * omega_metal / omega1, "nm")
show("Time for Ni2Si alone to reach x1*, driving range as beside NiSi", first_time(x_crit), "s")
show("Threshold slope per nm of NiSi", slope, "nm/nm")
show("Simulation: starting Ni2Si", x1_start, "nm")
show("Simulation: starting NiSi", seed_start, "nm")
show("Simulation: NiSi at turning point", turn_x2, "nm")
show("Simulation: Ni2Si at turning point", turn_x1, "nm", 5)
show("Formula: Ni2Si at turning point", turn_formula, "nm", 5)
show("Simulation: NiSi after 6000 s", end_x2, "nm")
show("Example Ni film", film, "nm")
show("Largest Ni2Si thickness from film on bare Si", x1_film, "nm")
show("Time to consume the Ni film, driving range as beside NiSi", first_time(x1_film), "s")
show("Shrink speed of thin NiSi at that Ni2Si thickness", shrink, "nm/s")
show("Final NiSi thickness from film", x2_final, "nm")
show("Time to convert Ni2Si to NiSi", conversion_time(x2_final), "s")
show("No-metal test: NiSi simulated at 300 s", late_x2, "nm")
show("No-metal test: NiSi from formula at 300 s", late_formula, "nm")
show("Assumed composition width DeltaC1/C1", 100 * storage, "%")
show("Storage change of parabolic constant", 100 * storage_change, "%", 3)
show("Cross coupling, lowest x1*", cross_low, "nm")
show("Cross coupling, highest x1*", cross_high, "nm")
show("Range ratio (Si/NiSi neighbour) minus 1, interstitial-like",
     interstitial - 1, "(no unit)", 3)
show("Range ratio (Si/NiSi neighbour), vacancy-like", vacancy, "(no unit)")
show("x1* if P1 was inferred on Si, vacancy-like", x_vacancy, "nm")
show("Assumed excess interface energy", surface, "J/m^2")
show("Nucleus size scale", nucleus, "nm", 3)
show("Threshold shift from nucleus", slope * nucleus, "nm", 3)
show("Assumed activation gap, K2 minus P1", barrier_gap, "eV")
show("x1* at 50 K higher temperature", x_hot, "nm")
print("verified")
```

Printed output:

```
Temperature: 573 K
Volume per Si, Ni2Si: 0.033 nm^3
Volume per Si, NiSi: 0.024 nm^3
Volume per Ni, metal: 0.011 nm^3
Formation energy per Si, Ni2Si: -1.5 eV
Formation energy per Si, NiSi: -0.9 eV
Parabolic constant x^2/t, Ni2Si: 20 nm^2/s
Parabolic constant x^2/t, NiSi: 10 nm^2/s
Barrier-limited speed, Ni2Si: 5 nm/s
Barrier-limited speed, NiSi: 0.02 nm/s
mu_Ni at Ni2Si|NiSi: -0.6 eV
mu_Ni at Ni2Si|Si (metastable): -0.75 eV
mu_Ni at NiSi|Si: -0.9 eV
P1: 606.1 1/(nm s)
P2: 208.3 1/(nm s)
K1: 303 1/(nm^2 s)
K2: 0.8333 1/(nm^2 s)
Crossover length l1: 2 nm
Crossover length l2: 250 nm
Critical Ni2Si thickness x1*: 361.6 nm
Ni film that yields x1*: 241.1 nm
Time for Ni2Si alone to reach x1*, driving range as beside NiSi: 6611 s
Threshold slope per nm of NiSi: 1.455 nm/nm
Simulation: starting Ni2Si: 325.5 nm
Simulation: starting NiSi: 10 nm
Simulation: NiSi at turning point: 6.066 nm
Simulation: Ni2Si at turning point: 370.59 nm
Formula: Ni2Si at turning point: 370.46 nm
Simulation: NiSi after 6000 s: 22.55 nm
Example Ni film: 10 nm
Largest Ni2Si thickness from film on bare Si: 15 nm
Time to consume the Ni film, driving range as beside NiSi: 14.25 s
Shrink speed of thin NiSi at that Ni2Si thickness: 0.8156 nm/s
Final NiSi thickness from film: 21.82 nm
Time to convert Ni2Si to NiSi: 569.3 s
No-metal test: NiSi simulated at 300 s: 12.67 nm
No-metal test: NiSi from formula at 300 s: 12.68 nm
Assumed composition width DeltaC1/C1: 1 %
Storage change of parabolic constant: -0.332 %
Cross coupling, lowest x1*: 321.2 nm
Cross coupling, highest x1*: 402.1 nm
Range ratio (Si/NiSi neighbour) minus 1, interstitial-like: 5.03e-06 (no unit)
Range ratio (Si/NiSi neighbour), vacancy-like: 20.86 (no unit)
x1* if P1 was inferred on Si, vacancy-like: 15.43 nm
Assumed excess interface energy: 0.5 J/m^2
Nucleus size scale: 0.999 nm
Threshold shift from nucleus: 1.45 nm
Assumed activation gap, K2 minus P1: 0.2 eV
x1* at 50 K higher temperature: 260.7 nm
verified
```
